\section{Two orbitals and one fermion}

\noindent Q: I am told that the Green function of projector auxiliary-field Monte Carlo at a long imaginary-time separation should be computed as a product of many short-interval Green functions, and that this cures a numerical instability. A product of many matrices is what causes such instabilities in the first place. Show me a case where I can see every matrix element.

\noindent A: Take two orbitals with energies $\varepsilon_1<\varepsilon_2$, no interaction, and one fermion in its ground state $c_1^\dagger|0\rangle$. Rydberg atomic units are used throughout ($\hbar=1$, $2m=1$, $e^2=2$), so energies are in Ry and imaginary times in Ry$^{-1}$. The equal-time function $G_{xy}=\langle c_x c_y^\dagger\rangle$ vanishes in the filled orbital, where no particle can be added, and equals one in the empty orbital. The one-body propagator over a time $\Delta$ is diagonal:
\begin{equation}
G=\begin{pmatrix}0&0\\0&1\end{pmatrix},\qquad
B=\begin{pmatrix}a&0\\0&b\end{pmatrix},\qquad
a=e^{-\varepsilon_1\Delta},\quad b=e^{-\varepsilon_2\Delta},\quad a>b .
\end{equation}
The function for adding a particle and removing it a time $2\Delta$ later is $B^2G=\mathrm{diag}(0,b^2)$. Since $G^2=G$ and $G$ commutes with $B$ here, also $B^2G=(BG)(BG)$. In exact arithmetic the two forms agree. Now let the stored matrix be $\tilde G=G+\delta$, with elements $\delta_{xy}$ of the size $\eta$ of the rounding unit. The direct form gives
\begin{equation}
B^2\tilde G=\begin{pmatrix}a^2\delta_{11}&a^2\delta_{12}\\ b^2\delta_{21}&b^2(1+\delta_{22})\end{pmatrix},
\end{equation}
and the error relative to the signal $b^2$ is $(a/b)^2\eta$. The product form squares $\tilde F=B\tilde G$:
\begin{align}
\tilde F&=\begin{pmatrix}a\delta_{11}&a\delta_{12}\\ b\delta_{21}&b(1+\delta_{22})\end{pmatrix},\nonumber\\
\tilde F^2&=\begin{pmatrix}
a^2\delta_{11}^2+ab\,\delta_{12}\delta_{21} & a^2\delta_{11}\delta_{12}+ab\,\delta_{12}(1+\delta_{22})\\
ab\,\delta_{21}\delta_{11}+b^2(1+\delta_{22})\delta_{21} & ab\,\delta_{21}\delta_{12}+b^2(1+\delta_{22})^2
\end{pmatrix}.
\label{eq:two}
\end{align}
To first order in $\eta$, and for $a\gg b$, the largest error is $ab\,\delta_{12}$, which relative to $b^2$ is $(a/b)\eta$. The factor $a^2$ survives only with $\eta^2$, as the relative error $[(a/b)\eta]^2$. Multiplying by $\tilde F$ again and keeping first order each time gives, by induction,
\begin{equation}
\tilde F^n=b^n\begin{pmatrix}0&(a/b)\,\delta_{12}\\ \delta_{21}&1+n\,\delta_{22}\end{pmatrix}+O(\eta^2),
\end{equation}
whereas $B^n\tilde G$ has the relative error $(a/b)^n\eta$. The first row, which holds the spurious amplitude in the filled orbital, is wiped out by the $G$ of the next factor each time, after it has grown over one interval only. The condition is $(a/b)\eta\ll1$.

\noindent Q: That used $[B,G]=0$. In a Monte Carlo configuration the propagator changes with time, $G$ changes with time, and nothing commutes.

\noindent A: Commutation is then replaced by the relation $B(\tau_1,\tau_2)G(\tau_2)=G(\tau_1)B(\tau_1,\tau_2)$, and $G^2=G$ survives at each time. Both follow from the structure of the projector algorithm, which has to be set up with care first.

\section{The model and the one-body propagators}

\noindent Q: State the model and say what is held fixed.

\noindent A: The Hubbard model on $N$ sites is $H=\hat K+\hat V$ with
\begin{equation}
\hat K=\sum_{\sigma}\sum_{xy}K_{xy}c^\dagger_{x\sigma}c_{y\sigma},\qquad
\hat V=U\sum_x\left(n_{x\uparrow}-\tfrac12\right)\left(n_{x\downarrow}-\tfrac12\right),\qquad U>0 .
\end{equation}
The ground state is filtered out of a trial state $|\Psi_T\rangle$ by $e^{-\tau H}$. The total projection length $\tau_M=M\Delta\tau$ is cut into $M$ slices, each replaced by $\hat T=e^{-\Delta\tau\hat K/2}e^{-\Delta\tau\hat V}e^{-\Delta\tau\hat K/2}$. The interaction on one site is decoupled with the discrete Hirsch field $s=\pm1$:
\begin{equation}
e^{-\Delta\tau U(n_\uparrow-1/2)(n_\downarrow-1/2)}
=\tfrac12e^{-\Delta\tau U/4}\sum_{s=\pm1}e^{\alpha s(n_\uparrow-n_\downarrow)},
\qquad\cosh\alpha=e^{\Delta\tau U/2}.
\end{equation}
For an empty or doubly occupied site the product on the left is $+\tfrac14$, the left side is $e^{-\Delta\tau U/4}$, and the right side is $\tfrac12e^{-\Delta\tau U/4}\cdot2$. For a singly occupied site the product is $-\tfrac14$, the left side is $e^{+\Delta\tau U/4}$, and the right side is $e^{-\Delta\tau U/4}\cosh\alpha=e^{+\Delta\tau U/4}$. The identity therefore holds on all four states.

For a fixed set of fields $s_{xl}$ the two spins decouple. For spin $\sigma=\pm1$ the slice operator $\hat U_l$ is a product of three exponentials of one-body operators, and its $N\times N$ image is
\begin{equation}
B_l=e^{-\Delta\tau K/2}\,e^{\sigma\alpha\,\mathrm{diag}(s_{1l},\dots,s_{Nl})}\,e^{-\Delta\tau K/2}.
\end{equation}
For $\tau_1=l_1\Delta\tau\ge\tau_2=l_2\Delta\tau$ define $\hat U(\tau_1,\tau_2)=\hat U_{l_1}\cdots\hat U_{l_2+1}$ and $B(\tau_1,\tau_2)=B_{l_1}\cdots B_{l_2+1}$, later times to the left. Every $B$ is invertible, and $B(\tau_1,\tau_2)B(\tau_2,\tau_3)=B(\tau_1,\tau_3)$. Everything up to the section on averaging refers to one field configuration and one spin, whose index is dropped.

\noindent Q: In what sense is $B$ the image of $\hat U$? I want the index order.

\noindent A: Let $\hat A=\sum_{ab}A_{ab}c_a^\dagger c_b$. The anticommutation rules give $[c_a^\dagger c_b,c_x]=-\delta_{ax}c_b$ and $[c_a^\dagger c_b,c_y^\dagger]=\delta_{by}c_a^\dagger$, hence $[\hat A,c_x]=-\sum_zA_{xz}c_z$ and $[\hat A,c_y^\dagger]=\sum_zc_z^\dagger A_{zy}$. The operator $c_x(\lambda)=e^{\lambda\hat A}c_xe^{-\lambda\hat A}$ obeys $dc_x/d\lambda=-\sum_zA_{xz}c_z(\lambda)$, solved by the matrix $e^{-\lambda A}$, and $c_y^\dagger(\lambda)=e^{\lambda\hat A}c_y^\dagger e^{-\lambda\hat A}$ obeys $dc^\dagger_y/d\lambda=\sum_zc^\dagger_z(\lambda)A_{zy}$, solved by $e^{+\lambda A}$. With $\hat U=e^{-\hat A}$ and $B=e^{-A}$, the values $\lambda=1$ and $\lambda=-1$ give
\begin{equation}
\hat U^{-1}c_x\hat U=\sum_zB_{xz}c_z,\qquad
\hat U^{-1}c_y^\dagger\hat U=\sum_zc_z^\dagger(B^{-1})_{zy},\qquad
\hat Uc_y^\dagger\hat U^{-1}=\sum_zc_z^\dagger B_{zy}.
\label{eq:heis}
\end{equation}
For a product $\hat U_2\hat U_1$ one has $\hat U_1^{-1}\hat U_2^{-1}c_x\hat U_2\hat U_1=\sum_z(B_2)_{xz}\hat U_1^{-1}c_z\hat U_1=\sum_w(B_2B_1)_{xw}c_w$, so the matrices multiply in the same order as the operators. The other two relations compose in the same way, and \eqref{eq:heis} holds for $\hat U(\tau_1,\tau_2)$ with $B(\tau_1,\tau_2)$.

The essential assumption enters here: the trial state of each spin is one Slater determinant of $N_p$ orbitals, $0<N_p<N$, collected as the columns of an $N\times N_p$ matrix $P$,
\begin{equation}
|P\rangle=\prod_{j=1}^{N_p}\Big(\sum_xc_x^\dagger P_{xj}\Big)|0\rangle .
\end{equation}
Inserting $\hat U^{-1}\hat U$ between the brackets, using the third relation in \eqref{eq:heis} and $\hat U|0\rangle=|0\rangle$, gives $\hat U|P\rangle=|BP\rangle$. The overlap of two determinants is $\langle P'|P\rangle=\det(P'^\dagger P)$. To see this, put $a_i=\sum_xP'^*_{xi}c_x$ and $b_j^\dagger=\sum_xc_x^\dagger P_{xj}$, so that $\{a_i,b_j^\dagger\}=S_{ij}$ with $S=P'^\dagger P$. In $\langle0|a_{N_p}\cdots a_1b_1^\dagger\cdots b_{N_p}^\dagger|0\rangle$ move $a_1$ to the right until it meets the vacuum. This leaves $\sum_j(-1)^{j-1}S_{1j}$ times the same expression without $a_1$ and $b_j^\dagger$, which is the Laplace expansion of $\det S$ along its first row, and induction on $N_p$ completes the proof.

At time $\tau$ the ket $\hat U(\tau,0)|P\rangle$ and the bra $\langle P|\hat U(\tau_M,\tau)$ are determinants. The adjoint of $\hat U$ has the image $B^\dagger$, so the bra is the adjoint of $|B^\dagger P\rangle$. Define
\begin{equation}
R(\tau)=B(\tau,0)P\quad(N\times N_p),\qquad L(\tau)=P^\dagger B(\tau_M,\tau)\quad(N_p\times N),
\end{equation}
and write $|R\rangle$ and $\langle L|$ for the two states. Their overlap is $\det[L(\tau)R(\tau)]$, and $L(\tau)R(\tau)=P^\dagger B(\tau_M,0)P$ does not depend on $\tau$. It is assumed to be invertible; a configuration with $\det LR=0$ has zero weight and no Green function.

\section{The equal-time function is a projector}

\noindent Q: Now get $G(\tau)$.

\noindent A: Insert a source $e^{\eta c_y^\dagger c_x}$ between bra and ket. Its matrix image is $e^{\eta E}$, where $E$ has the single nonzero element $E_{yx}=1$, so $\langle L|e^{\eta c_y^\dagger c_x}|R\rangle=\det(Le^{\eta E}R)$. From $\det(S+\eta X)=\det S\,[1+\eta\,\mathrm{Tr}(S^{-1}X)+O(\eta^2)]$ and the cyclic property of the trace,
\begin{equation}
\frac{\langle L|c_y^\dagger c_x|R\rangle}{\langle L|R\rangle}
=\mathrm{Tr}\left[(LR)^{-1}LER\right]=\mathrm{Tr}\left[R(LR)^{-1}LE\right]=\Pi_{xy},
\qquad\Pi\equiv R(LR)^{-1}L .
\end{equation}
With $c_xc_y^\dagger=\delta_{xy}-c_y^\dagger c_x$,
\begin{equation}
G_{xy}(\tau)\equiv\frac{\langle L|c_xc_y^\dagger|R\rangle}{\langle L|R\rangle},\qquad
G(\tau)=1-\Pi(\tau)=1-R(LR)^{-1}L .
\label{eq:G}
\end{equation}
Idempotency takes one line, because $L$ and $R$ meet in the middle of the square:
\begin{equation}
\Pi^2=R(LR)^{-1}(LR)(LR)^{-1}L=\Pi,\qquad G^2=1-2\Pi+\Pi^2=1-\Pi=G .
\end{equation}
Likewise $\Pi R=R(LR)^{-1}LR=R$ and $L\Pi=L$, so
\begin{equation}
G(\tau)R(\tau)=0,\qquad L(\tau)G(\tau)=0,\qquad \mathrm{Tr}\,G=N-\mathrm{Tr}\left[(LR)^{-1}LR\right]=N-N_p .
\label{eq:kill}
\end{equation}
The first relation is the Pauli principle: a particle added in an orbital already filled in the ket gives zero. The second says the same for the bra.

\noindent Q: So $G$ projects on the empty orbitals and has norm one.

\noindent A: It projects, but obliquely, so it is in general not Hermitian. Its null space is spanned by the columns of $R$, its range is the null space of $L$, and these two spaces are orthogonal complements only if bra and ket fill the same orbitals. The norm follows from a gauge freedom. For invertible $N_p\times N_p$ matrices $C$ and $D$,
\begin{equation}
(RD)\left[(CL)(RD)\right]^{-1}(CL)=RD\,D^{-1}(LR)^{-1}C^{-1}\,CL=\Pi .
\label{eq:gauge}
\end{equation}
$G$ depends only on the two subspaces. One may therefore take $R^\dagger R=1$ and $LL^\dagger=1$, and, using the unitary factors of the singular value decomposition of $LR$ as $C$ and $D$, make $LR$ diagonal with entries $\sigma_j=\cos\theta_j\in(0,1]$. Let $r_j$ be the columns of $R$ and $\ell_j$ those of $L^\dagger$. Then $\ell_i^\dagger r_j=\cos\theta_j\,\delta_{ij}$ and $\Pi=\sum_jr_j\ell_j^\dagger/\cos\theta_j$. The planes spanned by $r_j$ and $\ell_j$ are mutually orthogonal, since for $i\ne j$ all of $r_i^\dagger r_j$, $\ell_i^\dagger\ell_j$ and $\ell_i^\dagger r_j$ vanish. In plane $j$ write $r_j=\cos\theta_j\,\ell_j+\sin\theta_j\,u_j$ with a unit vector $u_j\perp\ell_j$. Then $\Pi\ell_j=\ell_j+\tan\theta_j\,u_j$ and $\Pi u_j=0$, so in the basis $(\ell_j,u_j)$
\begin{equation}
\Pi_j=\begin{pmatrix}1&0\\ \tan\theta_j&0\end{pmatrix},\quad
G_j=\begin{pmatrix}0&0\\-\tan\theta_j&1\end{pmatrix},\quad
G_j-G_j^\dagger=\begin{pmatrix}0&\tan\theta_j\\-\tan\theta_j&0\end{pmatrix}.
\end{equation}
$\Pi_j$ is a single column and $G_j$ a single row, each of length $\sqrt{1+\tan^2\theta_j}=1/\cos\theta_j$. If $\theta_j=0$ the plane shrinks to a line on which $\Pi=1$ and $G=0$, and on the complement of all planes $\Pi=0$ and $G=1$. In the spectral norm, which is used throughout,
\begin{equation}
\|G\|=\|1-G\|=\frac1{\sigma_{\min}(LR)},\qquad\|G-G^\dagger\|=\sqrt{\|G\|^2-1}.
\label{eq:norm}
\end{equation}
The norm is at least one and diverges when bra and ket become orthogonal.

For a fixed field configuration, the equal-time function $G(\tau)$ has been shown to be an oblique projector, $G^2=G$, whose norm is $1/\sigma_{\min}(LR)$. It remains to derive the relation that replaces commutation with $B$, and to show that the product of short-interval Green functions is exact and numerically stable.
